# Trading pressure, time and temperature in planar steam oxidation

At a fixed temperature, high-pressure steam shortens an oxidation by the factor by which it raises the pressure. Alternatively, the growth rate can be held fixed and the pressure spent on a lower temperature. This guide derives both trades from one growth law. At each **Stop and predict**, write down an answer before reading on.

## Premises and symbols

A planar oxide of thickness $x$ grows on silicon, starting from $x=x_i$ at time $t=0$. The partial pressure of steam is $p$, the absolute temperature is $T$, and $k_B$ is the Boltzmann constant. Concentrations count oxidant molecules per volume, and fluxes count molecules per area and time, positive towards the silicon.

1. **Dissolution.** The oxidant concentration just inside the outer oxide surface is $C_s=Hp$, where $H$ does not depend on $p$.
2. **Diffusion.** No oxidant is consumed inside the film, and at each moment the concentration has the steady profile belonging to the current thickness. Fick's law holds with a diffusivity $D$ that depends on neither $p$ nor position.
3. **Reaction.** The silicon interface consumes a flux $k_sC_i$, where $C_i$ is the concentration there and $k_s$ does not depend on $p$.
4. **Growth.** Forming a unit volume of oxide takes $N$ oxidant molecules, with $N$ constant.
5. **Temperature.** $H$, $D$ and $k_s$ are each a constant prefactor times an exponential, with exponents $-E_H/k_BT$, $-E_D/k_BT$ and $-E_k/k_BT$. The energy $E_H$ may have either sign.

## Step 1: From pressure to growth rate

**Stop and predict.** The pressure doubles while the thickness and temperature stay the same. What happens to the concentration at the silicon interface?

By premise 2 the same flux $J$ crosses every plane of the film, so the profile is a straight line. By premise 3 this flux is also the one consumed at the interface:

$$J=\frac{D(Hp-C_i)}{x}=k_sC_i .$$

Solving the second equality for $C_i$ gives

$$C_i=\frac{Hp}{1+k_sx/D},\qquad J=k_sC_i=\frac{Hp}{1/k_s+x/D}.$$

The interface concentration doubles with the pressure, and so does the flux.

By premise 4, $dx/dt=J/N$. Multiplying numerator and denominator by $2D$ puts the rate in the linear-parabolic form

$$\frac{dx}{dt}=\frac{B}{A+2x},\qquad A=\frac{2D}{k_s},\qquad B=\frac{2DHp}{N}.$$

The constant $B$ is called the parabolic constant. The linear constant is

$$L\equiv\frac{B}{A}=\frac{k_sHp}{N}.$$

Both $B$ and $L$ are proportional to $p$. Their ratio $A=B/L$ therefore contains no pressure.

## Step 2: From growth rate to thickness

Separate the variables at constant $p$ and $T$, and integrate from the initial film to the final one:

$$\int_{x_i}^{x}(A+2u)\,du=\int_0^t B\,ds .$$

This gives

$$x^2-x_i^2+A(x-x_i)=Bt. \tag{1}$$

Completing the square on the left turns this into

$$\left(x+\frac A2\right)^2=\left(x_i+\frac A2\right)^2+Bt .$$

Since $x+A/2$ is positive, the positive root applies. Write $B=bp$, where $b=2DH/N$ depends on temperature but not on pressure:

$$\boxed{x=-\frac A2+\sqrt{\left(x_i+\frac A2\right)^2+b\,pt}} \tag{2}$$

At fixed temperature and fixed $x_i$, pressure and time enter through the product $pt$ alone. Raising the pressure by a factor $r$ divides the time to any chosen thickness by $r$. This holds for thin and thick films alike, because no regime was selected in reaching (2).

### A trap in the time offset

Equation (1) can also be written with a time offset:

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_i^2+Ax_i}{B}.$$

**Stop and predict.** You know $\tau$ at one pressure. May you keep it when the pressure changes but the starting film does not?

You may not. The numerator of $\tau$ is fixed by the starting film, while $B$ is proportional to $p$, so $\tau$ is proportional to $1/p$. The product $p\tau$ stays fixed. Holding $\tau$ itself fixed would describe a different starting film at each pressure.

### When the pressure changes during the run

Suppose $p$ varies with time at fixed temperature, slowly enough for premise 2 to hold. The separated equation is then $(A+2x)\,dx=b\,p(t)\,dt$. Its integral is (2) with

$$pt\quad\text{replaced by}\quad\int_0^t p(s)\,ds .$$

A pressure ramp therefore contributes its area under the curve of $p$ against time.

### What the equal exponents accomplish

Suppose that, in place of the pressure laws derived above, $L=\ell p^n$ and $B=b'p^m$, with $\ell$ and $b'$ independent of pressure. Dividing (1) by $B$ gives

$$t=\frac{x-x_i}{\ell p^n}+\frac{x^2-x_i^2}{b'p^m}.$$

If $n=m$, the thickness depends on $p^nt$. If $n\ne m$, the two terms shrink by different factors when the pressure rises. Their relative weights depend on thickness, so no single power of pressure rescales the time for every film. In that case $A=(b'/\ell)p^{m-n}$ also changes with pressure. Premises 1 to 4 give $n=m=1$.

## Step 3: Bring in temperature

Insert premise 5 into the two growth constants. The exponents of multiplied factors add:

$$L\propto p\,e^{-E_L/k_BT},\qquad E_L=E_k+E_H,$$

$$B\propto p\,e^{-E_P/k_BT},\qquad E_P=E_D+E_H .$$

From here on, both $E_L$ and $E_P$ are taken to be positive.

**Stop and predict.** Does $A$ keep its value when the temperature changes?

Dividing the two constants gives $A\propto e^{-(E_P-E_L)/k_BT}$. If $E_P\ne E_L$, $A$ changes with temperature. The $pt$ rule therefore compares runs at one temperature, and a comparison across temperatures needs a separate condition.

## Step 4: Hold one growth constant fixed

Let $K$ stand for the constant that controls the growth, and write it as

$$K=K_0\,p^n e^{-E/k_BT},\qquad n>0,\quad E>0,$$

with $K_0$ constant. The premises give $n=1$ for both $L$ and $B$; keeping $n$ general shows where it enters.

**Stop and predict.** State 1 has pressure $p_1$ and temperature $T_1$. State 2 has a higher pressure $p_2$ and the same $K$. Is $1/T_2$ larger or smaller than $1/T_1$?

Set the two values of $K$ equal and cancel $K_0$:

$$p_1^n e^{-E/k_BT_1}=p_2^n e^{-E/k_BT_2}.$$

Taking logarithms gives

$$n\ln p_1-\frac{E}{k_BT_1}=n\ln p_2-\frac{E}{k_BT_2},$$

where both pressures are expressed in the same unit. Collecting the temperature terms on one side yields

$$\boxed{\frac1{T_2}=\frac1{T_1}+\frac{nk_B}{E}\ln\frac{p_2}{p_1}} \tag{3}$$

For $p_2>p_1$ the added term is positive, so $1/T_2$ is larger and $T_2$ is lower. A larger $E$ makes the added term smaller, so the same pressure ratio then buys a smaller reduction in temperature.

## Step 5: Decide which energy belongs in the formula

Equation (3) keeps one constant fixed, while the growth law contains two. To see which one controls, look at the time spent per unit of thickness, $S$. The instantaneous value is

$$\frac{dt}{dx}=\frac{A+2x}{B}=\frac1L+\frac{2x}{B}.$$

Dividing (1) by $B(x-x_i)$ gives the average over the whole run:

$$\frac{t}{x-x_i}=\frac1L+\frac{x+x_i}{B}.$$

Both have the form

$$S=\frac1L+\frac XB,$$

with $X=2x$ for the instantaneous rate and $X=x+x_i$ for the average. The share of $S$ due to the linear term is

$$w=\frac{1/L}{S}=\frac{A}{A+X}.$$

**Stop and predict.** If both terms matter, where should the energy in (3) lie?

Let $\beta=1/k_BT$. Since $L$ and $B$ are both proportional to $p$,

$$pS=G(\beta)=a\,e^{E_L\beta}+gX\,e^{E_P\beta},$$

where $a$ and $g$ are positive constants. Differentiating the logarithm weights each energy by the share of its term:

$$\frac{d\ln G}{d\beta}=wE_L+(1-w)E_P .$$

This slope lies between $E_L$ and $E_P$. Now require equal $S$ in two states at the same $X$. Then $G(\beta_2)/G(\beta_1)=p_2/p_1$, and the mean value theorem gives

$$\ln\frac{p_2}{p_1}=\bar E(\beta_2-\beta_1),$$

with $\bar E$ equal to the slope at some intermediate $\beta$. This is (3) with $n=1$ and $E=\bar E$, so the energy lies between those of the two constants.

The limits identify the controlling constant:

- If $X/A\to0$ throughout the interval, then $w\to1$ and $\bar E\to E_L$. This is the linear regime.
- If $X/A\to\infty$ throughout the interval, then $w\to0$ and $\bar E\to E_P$. This is the parabolic regime.

The condition concerns the whole interval between the two temperatures, because $A$ changes along it.

## Numerical illustration: steam at 20 atm and 750 °C

Consider a model oxide grown from 20 nm to 100 nm. State 2 has $p_2=$ 20 atm and $T_2=$ 1023.1 K, which is 750 °C. The comparison pressure is $p_1=$ 1 atm.

The model's growth parameters are assumed:

- At $p_1$ and $T_2$, the assumed linear constant is 0.003 nm/s and the assumed parabolic constant is 15 nm²/s.
- The assumed activation energies are $E_L=$ 2.0 eV and $E_P=$ 0.8 eV.

**Time at high pressure.** Multiplying both constants by $p_2/p_1$ gives $L_2=$ 0.0600 nm/s and $B_2=$ 300 nm²/s. Their ratio is $A_2=$ 5000 nm. With $X=x+x_i=$ 120 nm, the linear share is $w_2=$ 0.977. More than nine tenths of the time thus comes from the linear term, which places this run in the linear regime. Equation (1) gives a growth time of 22.8 min.

**Same temperature, lower pressure.** The $pt$ rule multiplies the time by $p_2/p_1$. At $p_1$ and 750 °C the same film takes 455 min.

**Stop and predict.** At $p_1$, must the furnace be hotter or cooler than 750 °C to recover the linear constant of state 2?

**Same linear constant, lower pressure.** Solve (3) for the unknown temperature, with $n=1$ and $E=E_L$:

$$\frac1{T_1}=\frac1{T_2}-\frac{k_B}{E_L}\ln\frac{p_2}{p_1}.$$

The first term on the right is 9.774 × 10⁻⁴ K⁻¹ and the subtracted term is 1.291 × 10⁻⁴ K⁻¹. Hence $T_1=$ 1179 K, or 906 °C. In this model, the higher pressure lowers the temperature needed for the same linear constant by 156 K.

**Check the whole run.** Equal linear constants do not make the parabolic constants equal. Inserting (3) into the temperature law for $B$ gives

$$\frac{B_1}{B_2}=\left(\frac{p_2}{p_1}\right)^{E_P/E_L-1}.$$

Here the ratio is 0.166, so the parabolic term takes longer in state 1. The full time there is 25.4 min, against 22.8 min in state 2.

Requiring equal total times at $p_1$ and $p_2$, with both terms kept, gives a temperature of 913 °C at $p_1$. This is 7.3 K above the linear estimate. The corresponding energy is $\bar E=$ 1.92 eV, which lies between $E_P$ and $E_L$ as Step 5 requires.

| Pressure (atm) | Temperature (°C) | Growth time (min) | What matches state 2 |
|---:|---:|---:|---|
| 20 | 750 | 22.8 | state 2 itself |
| 1 | 750 | 455 | temperature and $pt$ |
| 1 | 906 | 25.4 | linear constant |
| 1 | 913 | 22.8 | total growth time |

For the model film, steam at 20 atm and 750 °C therefore has the same linear constant as steam at 1 atm and 906 °C.